Recovering a Solute Profile from the Motion of an Internal-Oxidation Front

**Problem**

A dilute alloy of a noble metal A and a reactive solute B fills the half-space x > 0. The initial mole fraction of B at depth x is N(x). From t = 0 the dissolved oxygen at the surface is held at mole fraction N_s. Oxygen diffuses inward with diffusivity D_O and precipitates all the B it meets as the oxide BO_ν, at a sharp front of depth ξ(t).

Assume that B does not move, that no scale forms on the surface, that the molar volume is uniform, and that N_s ≪ νN. The permeability P = D_O N_s is constant and known, and so is ν.

The example takes D_O = 1.2×10⁻⁵ cm²/s, N_s = 1.0×10⁻⁴ and ν = 1.5, so P = 1.2×10⁻⁹ cm²/s. The front record is:

t (min): 5, 15, 30, 50, 75
ξ (µm): 95.24, 153.96, 206.23, 254.43, 299.67

These depths were computed from the full oxygen diffusion equation with a moving front, for an alloy whose profile is a straight line, N = N₀ + gx.

(a) Find N(x) from the arrival time t(x) of the front at depth x.
(b) Find t(x) for the linear alloy and check the inversion on it.
(c) Recover N₀ and g from the record without differentiating it numerically.
(d) How far does a depth-reading error of 1 µm scatter the results?
(e) What error comes from the oxygen that stays dissolved behind the front?

**Hints**

1. When the front moves slowly, the oxygen profile behind it is nearly a straight line.
2. Write the front balance as an equation for dt/dξ.
3. Integrate that equation between two readings. What weight does each depth receive?
4. For (e), put the straight-line profile into the time derivative of the diffusion equation and solve for the next correction.

**Solution**

**(a) The inversion.** Let c(x,t) be the mole fraction of dissolved oxygen. It obeys ∂c/∂t = D_O ∂²c/∂x², with c = N_s at x = 0 and c = 0 at x = ξ. If the time derivative is dropped, c is linear in x:

c₀ = N_s(1 − x/ξ).

The oxygen flux, multiplied by the molar volume, is −D_O ∂c₀/∂x = P/ξ. While the front advances by dξ it consumes νN(ξ)dξ of oxygen, in the same units. Hence

νN(ξ) dξ/dt = P/ξ. (1)

The neglect of ∂c/∂t can now be judged. Oxygen needs a time of order ξ²/D_O to adjust, while the front needs ξ/(dξ/dt) to change its depth appreciably. By (1) the ratio of these times is N_s/(νN), which is at most 0.017 in the example.

Inverting (1) gives dt/dx = νN(x)x/P, so that

N(x) = (P/ν)(1/x) dt/dx. (2)

Since d(ξ²)/dt = 2ξ dξ/dt, an equivalent form is N = 2P/[ν d(ξ²)/dt] at ξ = x. A plot of ξ² against t is steep where the alloy is lean and flat where it is rich.

Within this model the profile is unique down to the deepest point the front has reached, and nothing is learned below it. The record fixes only νN/P, so an error of 10% in P becomes an error of 10% in every N.

**(b) The linear alloy.** Integrate dt/dx = (ν/P)(N₀x + gx²) from t = 0 at x = 0:

t(x) = (ν/P)(N₀x²/2 + gx³/3). (3)

Differentiation gives dt/dx = (ν/P)x(N₀ + gx), and (2) returns N₀ + gx, as it should.

For g = 0, equation (3) is the parabolic law ξ² = 2Pt/(νN₀). For g > 0 and depths well beyond 3N₀/(2g), where the two terms are equal, the cubic term dominates and ξ grows as t^(1/3).

**(c) The data.** Integrating dt/dx = νNx/P between readings x₁ and x₂, separated by a time Δt, gives

∫ xN dx = PΔt/ν, from x₁ to x₂.

Division by ∫ x dx = (x₂² − x₁²)/2 yields a mean of N weighted by depth:

N̄ = 2PΔt/[ν(x₂² − x₁²)]. (4)

For N = N₀ + gx this mean is N₀ + gx_c, with

x_c = ∫x² dx/∫x dx = (2/3)(x₂³ − x₁³)/(x₂² − x₁²). (5)

Each pair of readings therefore gives one point on the line, and within the model (1) a wide interval causes no error for a linear alloy. For a curved profile, N̄ is still the weighted mean, but it differs from N(x_c) by an amount that depends on the curvature.

Take the interval from 15 to 30 min. Here Δt = 900 s, so

2PΔt/ν = 2 × 1.2×10⁻⁹ × 900/1.5 = 1.44×10⁻⁶ cm².

The difference of squares is 206.23² − 153.96² = 18827 µm² = 1.8827×10⁻⁴ cm². The quotient is N̄ = 0.00765, or 0.765 at.%, and (5) places it at x_c = 181.4 µm. The five intervals, the first of which starts at the surface, give:

x_c (µm): found, true (at.%)
63.5: 0.529, 0.527
126.9: 0.656, 0.654
181.4: 0.765, 0.763
231.2: 0.865, 0.862
277.7: 0.957, 0.955 (0.958 with unrounded depths)

A straight line through the found values has N₀ = 0.4022 at.% and a slope of 0.00200 at.%/µm. The alloy behind the record had N₀ = 0.400 at.% and the same slope to the digits given. The small excess in N₀ is explained in (e).

The uniform-alloy formula 2Pt/(νξ²), applied to the last reading alone, gives a different quantity. It is (4) with x₁ = 0, and for the linear alloy it equals N₀ + 2gξ/3. At 75 min it gives 0.80 at.%, whereas the local content at the front is 1.00 at.%.

**(d) Reading errors.** Let the times be accurate and the surface position known. The logarithm of (4) contains −ln(x₂² − x₁²), so small depth errors give

δN̄/N̄ = −(2x₂δx₂ − 2x₁δx₁)/(x₂² − x₁²).

If the two errors are independent with standard deviation σ, their squares add:

relative scatter = 2σ√(x₁² + x₂²)/(x₂² − x₁²). (6)

For the interval worked above and σ = 1 µm, this is 2 × 257.4/18827 = 2.7%. Over the five intervals it rises from 2.1% to 3.1%. Adding random errors to the depths and repeating the inversion gave scatters from 2.1% to 3.2%. For the straight line fitted to the five means, the intercept N₀, which is an extrapolation to the surface, scatters by about 4% and the slope g by about 5%. At the five depths x_c the line scatters by only 0.7% to 1.8%, less than the means themselves.

For closely spaced readings the denominator is about 2x(x₂ − x₁), and (6) becomes √2 σ/(x₂ − x₁). Finer depth resolution is thus paid for in scatter. Neighbouring intervals share a reading, and an error in it raises one mean and lowers the other.

**(e) Stored oxygen.** Write c = c₀ + c₁. As ξ changes, ∂c₀/∂t = N_s x(dξ/dt)/ξ². The correction obeys D_O ∂²c₁/∂x² = ∂c₀/∂t and vanishes at x = 0 and x = ξ. Two integrations give

c₁ = [N_s(dξ/dt)/(6D_O ξ²)](x³ − xξ²).

Its slope at the front is [N_s(dξ/dt)/(6D_O ξ²)](3ξ² − ξ²) = N_s(dξ/dt)/(3D_O). The flux reaching the front is therefore P/ξ − (N_s/3)dξ/dt. Setting this equal to νN dξ/dt and collecting terms gives

(νN + N_s/3) dξ/dt = P/ξ. (7)

The raw inversion P/(νξ dξ/dt) thus returns N + N_s/(3ν). To this order the excess is the same at every depth and for any smooth profile. Here it is 10⁻⁴/4.5 = 2.2×10⁻⁵, or 0.0022 at.%, which is the excess found in N₀. It can be subtracted. The expansion requires N_s ≪ νN and loses accuracy where N falls towards N_s/ν. It also requires N to change slowly with depth, because the next term grows with ξ|N′|/N. Near 300 µm, a ripple of 40% about N = 0.006 makes the excess vary by about 4% of itself for a wavelength of 20 µm, and by about 15% for a wavelength of 4 µm.

Equation (7) also delays the front by N_s x²/(6P) = x²/(6D_O), which is 12.5 s at 300 µm. The arrival time rises from 75.00 to 75.21 min, and the full diffusion calculation gives 75.21 min. For the non-linear profile N = 0.006[1 + 0.4 sin(2πx/200 µm)], the inversion with the offset subtracted reproduced N to within about 2×10⁻⁵ of its local value at the depths tested, from 40 to 300 µm.

**Variation 1: the solute diffuses slowly**

Let B have diffusivity D_B in the unoxidized alloy. How does this change the inferred profile of the linear alloy?

The front is a sink, so B drains towards it from ahead. Let v = dξ/dt and let y = x − ξ be the distance ahead of the front. A linear profile by itself satisfies the diffusion equation, so only the deficit w below that profile needs solving. If w adjusts quickly, D_B w″ + v w′ = 0 with w = N(ξ) at y = 0, hence

w = N(ξ)e^(−y/ℓ), ℓ = D_B/v = kNξ, k = νD_B/P,

where (1) was used for v. The missing amount is M = Nℓ = kN²ξ. It has been precipitated behind the front, together with the amount D_B g t that has flowed in down the gradient from far ahead. Total precipitation is then ∫N dx + M + D_B g t, with the integral from 0 to ξ. Its derivative with respect to ξ is the precipitated fraction:

N_p = N + k(N² + 2gξN) + gℓ = N + k(N² + 3gξN).

The oxygen balance counts precipitated solute, so the inversion returns N_p. With the rough value D_B = 8×10⁻¹⁰ cm²/s, k = 1.0. At 300 µm, N = 0.010 and gξ = 0.006, so the excess is 1.0×10⁻⁴ + 1.8×10⁻⁴ = 2.8×10⁻⁴, or 0.028 at.%. Most of it comes from the gradient. A numerical solution for the solute ahead of a front moving by (1) gives 0.027 at.%. The formula is of first order in D_B and requires k(N + 3gξ) ≪ 1.

**Variation 2: the oxide obstructs the oxygen**

Let the oxide form impermeable spheres that fill a small volume fraction f = rN. What does the inversion return if P is still the value for the pure metal?

Around one sphere of radius a, in a mean gradient G, the dissolved oxygen varies as

c = G(r′ + a³/(2r′²))cos θ,

with r′ the distance from its centre. This satisfies Laplace's equation and has zero normal slope at r′ = a. The mean flux is proportional to the integral of ∇c over the metal. By Gauss's theorem, this is GV for the whole volume V, minus the integral of c cos θ over each sphere's surface. There c = (3/2)Ga cos θ, and the integral is (3/2)G × (4πa³/3). Widely spaced spheres therefore reduce P to P(1 − 3f/2).

The same flux crosses every depth, so the resistances add. To first order ∫dx/(1 − 3f/2) = ξ(1 + 3f̄/2), where f̄ = r(N₀ + gξ/2) is the mean of f behind the front. The flux falls by this factor, and the inversion returns N(1 + 3f̄/2). With r = 1.8 and a mean solute fraction of 0.007 at 300 µm, the excess is 1.5 × 1.8 × 0.007 = 1.9% of N.

**The real case**

The two diffusivities are rough values for dilute copper–aluminium near 900 °C, and alumina is taken as the oxide. N_s is a round number chosen for the exercise. The oxygen solubility at copper/copper(I) oxide equilibrium depends strongly on temperature and may be several times smaller at 900 °C, so a real analysis needs a measured P at its own temperature. For a given solute profile, the solute-diffusion bias grows as 1/N_s, and the figures below hold only for the N_s used here. The linear gradient was chosen for the exercise. Relative to the local N, stored oxygen, solute diffusion and obstruction together make the raw inversion read high by about 2.9% at 100 µm, 3.9% at 200 µm and 4.9% at 300 µm, if the three first-order effects are simply added. Because the bias grows with depth, the apparent slope between 100 and 300 µm is about 8% too steep. Solute diffusion also smooths the profile before the front arrives. A ripple of wavelength λ shrinks by the factor exp(−4π²D_B t/λ²), so after 75 min one of 140 µm has lost about half its amplitude. Grain-boundary transport, solute left in solution and oxygen trapping are not included in these figures. Nor is the possible conversion of alumina near the surface to CuAlO₂, which binds more oxygen per aluminium atom. The figures also keep the molar volume uniform, although with r = 1.8 the oxide takes more room than the solute it replaces. If this is taken up as a swelling of (r − 1)N along the depth, and depths are measured from the swollen surface, the bias is lowered by about 0.6% of N at 100 µm and 1.1% of N at 300 µm. The apparent slope is then about 6% too steep rather than 8%. If the oxide joins into a continuous layer, equation (1) no longer applies. The values for each interval and depth are listed in the numerical output.

Table of computed values

```
INPUTS (rough values, dilute Cu-Al near 900 C)
D_O = 1.20e-05 cm2/s, N_s = 1.0e-04 (mole fraction)
P = 1.20e-09 cm2/s, nu = 1.5
D_B = 8.0e-10 cm2/s, oxide/metal volume ratio = 1.8
true N0 = 0.400 at.%, true slope = 0.00200 at.%/um
N_s/(nu N0) = 0.0167
ARRIVAL TIME AT 300 um
basic law = 75.000 min
law with stored oxygen = 75.208 min
full diffusion = 75.208 min
shift on doubling the mesh = 6.3e-03 s
FRONT RECORD: time (min), depth (um)
    5     95.24
   15    153.96
   30    206.23
   50    254.43
   75    299.67
INVERSION: centre (um), found, true (at.%), scatter (%)
   63.49   0.5292   0.5270   2.10
  126.91   0.6560   0.6538   2.47
  181.36   0.7649   0.7627   2.73
  231.17   0.8646   0.8623   2.95
  277.67   0.9576   0.9553   3.14
depth-reading error used = 1.0 um
sampled scatter (%): 2.10 2.47 2.75 2.96 3.16
fitted N0 = 0.4022 at.%
fitted slope = 0.002000 at.%/um
cumulative value at last front = 0.8018 at.%
true local value at last front = 0.9993 at.%
BIAS OF RAW INVERSION, % of local N
depth (um), stored O, solute diffusion, blocking, sum
  100   0.37   1.20   1.35   2.92
  200   0.28   2.00   1.62   3.90
  300   0.22   2.80   1.89   4.91
stored-oxygen offset = 0.00222 at.%
depleted layer at 300 um = 3.00 um
CHECKS
solute bias at 300 um, solved = 0.02695 at.%
solute bias at 300 um, formula = 0.02800 at.%
wavy profile, largest relative error = 2.4e-05
```
